# High-density correlation of the two-dimensional electron gas and its Attaccalite parametrization: a numerical check

```python
"""High-density correlation energy of the unpolarized 2D electron gas.

Result under test (hartree per electron, rs in bohr, n = 1/(pi rs^2)):
    e_c = e0 - B rs ln(rs) + O(rs)
    e0  = (ln 2 - 1) + [G - (8/pi^2) beta(4)],   B = sqrt(2) [10/(3 pi) - 1]
G is Catalan's constant, beta(4) = sum (-1)^m/(2m+1)^4.
The first bracket of e0 is the direct and the second the exchange part of
second-order perturbation theory; B comes from the ring diagrams.
x = q/kF, u = omega/(q kF), R = polarization / density of states.
The Attaccalite parametrization is taken from libxc and compared.
"""
import numpy as np
import mpmath as mp
from scipy import integrate, constants
from scipy.stats import qmc
from pyscf.dft import libxc

pi = np.pi
catalan = float(mp.catalan)
beta4 = float(mp.nsum(lambda m: (-1) ** int(m) / (2 * m + 1) ** 4, [0, mp.inf]))
direct_exact = np.log(2) - 1
exchange_exact = catalan - 8 / pi**2 * beta4
e0 = direct_exact + exchange_exact
B = np.sqrt(2) * (10 / (3 * pi) - 1)


# ---------- second-order energies straight from the Fermi-disk domain ----------
def second_order_samples(points):
    """Integrand samples; k,p inside and a,b outside the unit disk.
    The centre of the parallelogram k,a,p,b is integrated radially in closed form."""
    x1, x2, x3, x4 = np.clip(points, 1e-12, 1 - 1e-12).T
    q = x1**2 / (1 - x1)
    jac_q = (2 * x1 - x1**2) / (1 - x1) ** 2
    low = np.maximum(0, q - 2)
    width = q + 2 - low
    Q = low + width * x2
    cos_min = np.maximum(0, 1 - (4 - (q - Q) ** 2) / (2 * q * Q))
    phi_max = np.arccos(np.minimum(cos_min, 1))
    phi = phi_max * x3
    cx, cy = np.cos(pi * x4), np.sin(pi * x4)
    sx, tx, y = (Q * np.cos(phi) - q) / 2, (Q * np.cos(phi) + q) / 2, Q * np.sin(phi) / 2
    s_par, t_par = np.abs(sx * cx + y * cy), np.abs(tx * cx + y * cy)
    s2, t2 = sx**2 + y**2, tx**2 + y**2
    r_in = np.maximum(0, -s_par + np.sqrt(np.maximum(0, 1 - s2 + s_par**2)))
    root = np.sqrt(np.maximum(0, 1 - t2 + t_par**2))
    upper = np.minimum(np.maximum(t_par + root, 0), r_in)
    lower = np.minimum(np.maximum(t_par - root, 0), r_in)
    area = 0.5 * (r_in**2 - upper**2 + lower**2)
    measure = jac_q * width * 2 * phi_max * 2 * pi
    exchange = measure * area / (q * Q * np.cos(phi)) / (4 * pi**2)
    return -2 * exchange * Q / q, exchange


runs = []
for seed in range(4):
    pts = qmc.Sobol(d=4, scramble=True, seed=seed).random_base2(19)
    d_part, x_part = second_order_samples(pts)
    runs.append([d_part.mean(), x_part.mean()])
direct_num, exchange_num = np.mean(runs, axis=0)
direct_err, exchange_err = np.std(runs, axis=0, ddof=1) / 2
# tolerances reflect the sampling noise of a discontinuous domain
assert abs(direct_num - direct_exact) < 5e-3
assert abs(exchange_num - exchange_exact) < 1e-3


# ---------- polarization function ----------
def R_of(x, u):
    xi = np.arccosh(x / 2 + 1j * u).real
    return np.exp(-xi) / np.cosh(xi)


for x, u in [(0.5, 0.4), (1.7, 0.8), (3.0, 0.5)]:
    by_sum = integrate.quad(
        lambda k: 2 * np.sqrt(1 - k * k) * (k + x / 2)
        / (pi * x * ((k + x / 2) ** 2 + u * u)), -1, 1, epsabs=1e-11)[0]
    assert abs(by_sum - R_of(x, u)) < 1e-8

gl_x, gl_w = np.polynomial.legendre.leggauss(10)
v, wv = np.polynomial.legendre.leggauss(200)
v, wv = (v + 1) / 2, wv / 2
u_grid = v**2 / (1 - v)
u_weight = 2 * wv * (2 * v - v**2) / (1 - v) ** 2  # both signs of u


def x_mesh(x_low):
    edges = np.concatenate([np.linspace(np.log(x_low), np.log(2), 36),
                            np.linspace(np.log(2), np.log(1000), 12)[1:]])
    half = np.diff(edges) / 2
    logs = (edges[:-1] + half)[:, None] + half[:, None] * gl_x
    x = np.exp(logs).ravel()
    return x, (half[:, None] * gl_w).ravel() * x


xs, wx = x_mesh(1e-8)
R_grid = R_of(xs[:, None], u_grid[None, :])
direct_quad = -(wx @ (R_grid**2 @ u_weight)) / (2 * pi)
assert abs(direct_quad - direct_exact) < 1e-4
R_small = R_of(1e-7, u_grid)
R2_limit = R_small**2 @ u_weight
R3_limit = R_small**3 @ u_weight
assert abs(R2_limit - (4 - pi)) < 1e-5
assert abs(R3_limit - (10 - 3 * pi)) < 1e-5

# ---------- the two pieces of the exchange constant ----------
scale_piece = -integrate.dblquad(
    lambda y, f: -2 * np.arctanh(np.cos(f) / np.cosh(2 * y)) / np.cos(f),
    0, pi / 2, 0, 12, epsabs=1e-6, epsrel=1e-6)[0] / pi
assert abs(scale_piece - catalan) < 1e-4

psi, wpsi = np.polynomial.legendre.leggauss(80)
psi, wpsi = (psi + 1) * pi / 4, wpsi * pi / 4
theta = 2 * pi * (np.arange(8000) + 0.5) / 8000
odd_log = np.arcsinh(np.tan(psi)[:, None] * np.cos(theta))
mode_norm = {}
for M in (1, 3, 5):
    o_M = 2 * np.mean(odd_log * np.cos(M * theta), axis=1)
    mode_norm[M] = wpsi @ (np.sin(psi) * np.cos(psi) * o_M**2)
    assert abs(mode_norm[M] * pi**2 * M**4 / 8 - 1) < 1e-3


# ---------- full ring sum: coefficient of rs ln(rs) ----------
def ring_beyond_second(rs):
    """(ring energy - its second-order part)/rs in hartree per bohr."""
    lam = np.sqrt(2) * rs
    x, w = x_mesh(1e-6 * lam)
    y = lam * R_of(x[:, None], u_grid[None, :]) / x[:, None]
    series = y**3 / 3 - y**4 / 4 + y**5 / 5 - y**6 / 6
    g = np.where(y < 1e-2, series, np.log1p(y) - y + y * y / 2)
    return (w * x**2) @ (g @ u_weight) / (2 * pi * rs**3)


ring_a, ring_b = ring_beyond_second(1e-5), ring_beyond_second(1e-6)
B_ring = (ring_b - ring_a) / np.log(10)
assert abs(B_ring - B) < 2e-4


# ---------- bubble with one inner interaction, q -> 0 at fixed u ----------
def corrected_bubble(u, N):
    h = 2 * pi / N
    t1 = h * np.arange(N)
    t2 = t1 + h / 2
    s1 = np.cos(t1) / (np.cos(t1) - 1j * u)
    s2 = np.cos(t2) / (np.cos(t2) - 1j * u)
    diff = t1[:, None] - t2[None, :]
    kernel = h * h / np.abs(2 * np.sin(diff / 2))
    self_energy = np.sum(kernel * np.cos(diff) * s1[:, None] ** 2).real
    vertex = np.sum(kernel * s1[:, None] * s2[None, :]).real
    return self_energy, self_energy - vertex, h * np.sum(s1**2).real


for u in (0.3, 1.0, 3.0):
    coarse, fine = corrected_bubble(u, 400), corrected_bubble(u, 800)
    assert abs(fine[1] - coarse[1]) < 2e-3
    assert abs(fine[0] - coarse[0] - 2 * np.log(2) * fine[2]) < 2e-3
    if u == 0.3:
        self_growth, total_growth, total_bubble = (
            fine[0] - coarse[0], fine[1] - coarse[1], fine[1])
assert abs(self_growth) > 100 * abs(total_growth)


# ---------- Attaccalite parametrization ----------
def attaccalite(rs):
    rs = np.atleast_1d(np.asarray(rs, dtype=float))
    return np.asarray(libxc.eval_xc("LDA_C_2D_AMGB", 1 / (pi * rs**2),
                                    spin=0, deriv=1)[0]).ravel()


A0, B0, C0 = -0.1925, 0.0863136, 0.057234
E0, F0, G0, H0 = 1.0022, -0.02069, 0.340, 0.01747
D0 = -A0 * H0


def alpha0(rs):
    inner = E0 * rs + F0 * rs**1.5 + G0 * rs**2 + H0 * rs**3
    return A0 + (B0 * rs + C0 * rs**2 + D0 * rs**3) * np.log1p(1 / inner)


probe = np.array([0.01, 0.1, 0.5, 1.0, 2.0, 5.0])
alpha_gap = np.max(np.abs(alpha0(probe) - attaccalite(probe)))
assert alpha_gap < 5e-5  # C0 above lacks a digit (libxc: 0.0572384) and G0 is rounded (libxc: 0.33997)

r = np.array([1e-8, 1e-7, 1e-6, 1e-5])
columns = np.array([np.log(r), np.ones(4), -r * np.log(r) / 1e-5, r / 1e-5]).T
fit = np.linalg.solve(columns, attaccalite(r))
log_lib, A_lib, B_lib, lin_lib = fit[0], fit[1], fit[2] / 1e-5, fit[3] / 1e-5
assert abs(log_lib) < 1e-8
assert abs(A_lib - e0) < 5e-5   # A0 is published to four decimals
assert abs(B_lib - B) < 5e-5    # next orders of the small-rs expansion
assert abs(lin_lib + B0 * np.log(E0)) < 5e-4

rs_list = np.array([0.001, 0.01, 0.1, 0.5])
two_term = e0 - B * rs_list * np.log(rs_list)
lib_values = attaccalite(rs_list)
gaps = lib_values - two_term
assert np.all(np.diff(np.abs(gaps)) > 0)

hartree_eV = constants.physical_constants["Hartree energy in eV"][0]
print(f"Catalan constant G = {catalan:.7f}")
print(f"beta(4) = {beta4:.7f}")
print(f"direct second order, formula = {direct_exact:.6f} hartree")
print(f"direct, frequency quadrature = {direct_quad:.6f} hartree")
print(f"direct, Fermi-disk sampling = {direct_num:.5f} +- {direct_err:.5f} hartree")
print(f"exchange second order, formula = {exchange_exact:.6f} hartree")
print(f"exchange, Fermi-disk sampling = {exchange_num:.5f} +- {exchange_err:.5f} hartree")
print(f"scale integral (should be G) = {scale_piece:.6f}")
for M in mode_norm:
    print(f"mode M={M}: integral {mode_norm[M]:.7f}, formula {8/(pi**2*M**4):.7f}")
print(f"high-density limit e0 = {e0:.7f} hartree = {e0*hartree_eV:.4f} eV")
print(f"integral of R^2 over u at x->0 = {R2_limit:.6f}; 4-pi = {4-pi:.6f}")
print(f"integral of R^3 over u at x->0 = {R3_limit:.6f}; 10-3pi = {10-3*pi:.6f}")
print(f"B, formula = {B:.7f} hartree/bohr")
print(f"ring remainder/rs at rs=1e-5 bohr = {ring_a:.6f} hartree/bohr")
print(f"ring remainder/rs at rs=1e-6 bohr = {ring_b:.6f} hartree/bohr")
print(f"B from full ring sum = {B_ring:.6f} hartree/bohr")
print(f"bubble u=0.3: self-energy growth on grid doubling = {self_growth:.5f}")
print(f"bubble u=0.3: growth of self-energy+vertex = {total_growth:.1e}")
print(f"bubble u=0.3: finite self-energy+vertex = {total_bubble:.4f}")
print(f"A0={A0}, B0={B0}, C0={C0}, D0={D0:.8f} (atomic units)")
print(f"E0={E0}, F0={F0}, G0={G0}, H0={H0} (atomic units)")
print(f"largest alpha0-libxc gap, rs 0.01 to 5 = {alpha_gap:.1e} hartree")
print(f"libxc coefficient of bare ln rs = {log_lib:.1e} hartree")
print(f"libxc constant = {A_lib:.7f} hartree")
print(f"libxc B = {B_lib:.6f} hartree/bohr")
print(f"linear coefficient -B0 ln E0 = {-B0*np.log(E0):.6f} hartree/bohr")
print("rs (bohr), density (bohr^-2), two-term, Attaccalite, gap (hartree)")
for a, b, c, d in zip(rs_list, two_term, lib_values, gaps):
    print(f"{a:.3f}  {1/(pi*a*a):.4f}  {b:.6f}  {c:.6f}  {d:.6f}")
print("all assertions hold")
```

It prints:

```
Catalan constant G = 0.9159656
beta(4) = 0.9889446
direct second order, formula = -0.306853 hartree
direct, frequency quadrature = -0.306853 hartree
direct, Fermi-disk sampling = -0.30701 +- 0.00030 hartree
exchange second order, formula = 0.114357 hartree
exchange, Fermi-disk sampling = 0.11434 +- 0.00001 hartree
scale integral (should be G) = 0.915966
mode M=1: integral 0.8105699, formula 0.8105695
mode M=3: integral 0.0100071, formula 0.0100070
mode M=5: integral 0.0012969, formula 0.0012969
high-density limit e0 = -0.1924955 hartree = -5.2381 eV
integral of R^2 over u at x->0 = 0.858407; 4-pi = 0.858407
integral of R^3 over u at x->0 = 0.575222; 10-3pi = 0.575222
B, formula = 0.0863136 hartree/bohr
ring remainder/rs at rs=1e-5 bohr = 1.066707 hartree/bohr
ring remainder/rs at rs=1e-6 bohr = 1.265452 hartree/bohr
B from full ring sum = 0.086313 hartree/bohr
bubble u=0.3: self-energy growth on grid doubling = 3.91123
bubble u=0.3: growth of self-energy+vertex = 2.2e-05
bubble u=0.3: finite self-energy+vertex = -12.5568
A0=-0.1925, B0=0.0863136, C0=0.057234, D0=0.00336297 (atomic units)
E0=1.0022, F0=-0.02069, G0=0.34, H0=0.01747 (atomic units)
largest alpha0-libxc gap, rs 0.01 to 5 = 1.4e-05 hartree
libxc coefficient of bare ln rs = 4.3e-13 hartree
libxc constant = -0.1925000 hartree
libxc B = 0.086308 hartree/bohr
linear coefficient -B0 ln E0 = -0.000190 hartree/bohr
rs (bohr), density (bohr^-2), two-term, Attaccalite, gap (hartree)
0.001  318309.8862  -0.191899  -0.191903  -0.000004
0.010  3183.0989  -0.188521  -0.188493  0.000027
0.100  31.8310  -0.172621  -0.170668  0.001953
0.500  1.2732  -0.162581  -0.134549  0.028032
all assertions hold
```
